# LO frequency error from an overestimated dielectric constant in GaAs and MgO

Raise the electronic dielectric constant by ten percent, with everything else held fixed, and the longitudinal optical (LO) frequency falls by 1.85 cm⁻¹ in GaAs but by 23.4 cm⁻¹ in MgO. The same relative error in the same input has an effect more than twelve times larger in the oxide. Relative to the LO frequency itself, the errors are 0.64 % and 3.2 %.

## The estimate on the back of an envelope

The squared LO frequency is the sum of two restoring terms. One is the squared transverse optical (TO) frequency \(\omega_{TO}^2\). The other comes from the macroscopic electric field that a longitudinal vibration sets up, and it is inversely proportional to \(\varepsilon\), the dielectric constant of the electrons with the ions clamped (usually written \(\varepsilon_\infty\)). Let \(f\) be the share of this polar term in \(\omega_{LO}^2\). A ten percent rise of \(\varepsilon\) removes about ten percent of the polar term, hence a fraction \(0.10f\) of \(\omega_{LO}^2\). The square root halves a small relative change:

\[
\frac{\Delta\omega_{LO}}{\omega_{LO}}\approx-\frac{0.10\,f}{2}.
\]

With the rough inputs given below, \(f=0.14\) in GaAs and \(0.70\) in MgO. The estimate is therefore \(-0.7\,\%\) of 291 cm⁻¹, or \(-2.0\) cm⁻¹, and \(-3.5\,\%\) of 726 cm⁻¹, or \(-25\) cm⁻¹.

## Equation of motion and boundary conditions

Consider a cubic crystal with two atoms per primitive cell of volume \(\Omega\), in the harmonic approximation. Hartree atomic units are used, with \(D=E+4\pi P\). The Born charges are \(+Z^*\) on the cation and \(-Z^*\) on the anion, with displacements \(u_1\) and \(u_2\). At long wavelength

\[
M_1\ddot u_1=-K(u_1-u_2)+Z^*E,\qquad
M_2\ddot u_2=+K(u_1-u_2)-Z^*E .
\]

Here \(E\) is the macroscopic field, and \(K\) contains all forces that remain when \(E=0\). Divide each equation by its mass and subtract. With \(u=u_1-u_2\) and \(1/\mu=1/M_1+1/M_2\),

\[
\mu\ddot u=-Ku+Z^*E,\qquad
P=\frac{Z^*u}{\Omega}+\frac{\varepsilon-1}{4\pi}E .
\]

The second equation adds the electronic polarization to that carried by the moving ions.

The value of \(E\) follows from electrostatics. Take a plane wave with wavevector \(\mathbf q\) small compared with the size of the Brillouin zone, but large enough for retardation to be negligible. Then \(\mathbf E\) is parallel to \(\mathbf q\), because its curl vanishes, and \(\mathbf q\cdot\mathbf D=0\), because there is no free charge.

- **Transverse vibration.** The ionic polarization is perpendicular to \(\mathbf q\) and contributes nothing to \(\mathbf q\cdot\mathbf D\). What remains is \(\varepsilon qE=0\), so \(E=0\) and \(K=\mu\omega_{TO}^2\).
- **Longitudinal vibration.** All vectors lie along \(\mathbf q\), so \(D=0\). Inserting \(P\) gives \(0=\varepsilon E+4\pi Z^*u/\Omega\), hence \(E=-4\pi Z^*u/(\Omega\varepsilon)\).

A thin slab without an applied field shows the same two cases when the vibration is uniform throughout it. The tangential \(E\) is continuous and zero outside; the normal \(D\) is continuous and zero outside. A periodic calculation at \(\mathbf q=0\) with \(E=0\) gives the TO frequency for all three polarizations. It has no LO–TO splitting and, at fixed \(K\), no error from \(\varepsilon\). The error enters with the polar term that is added for a chosen direction of \(\mathbf q\).

Inserting the longitudinal field into the equation of motion gives

\[
\mu\ddot u=-\left(\mu\omega_{TO}^2+\frac{4\pi Z^{*2}}{\Omega\varepsilon}\right)u,
\]

and therefore

\[
\omega_{LO}^2=\omega_{TO}^2+\frac{S}{\varepsilon},\qquad S=\frac{4\pi Z^{*2}}{\Omega\mu}.
\]

## The error for a finite overestimate

Let a calculation use \((1+\delta)\varepsilon\), where \(\varepsilon\) is the reference value, while \(\omega_{TO}\), \(Z^*\), \(\Omega\) and \(\mu\) stay fixed. Its LO frequency \(\omega_{LO}'\) obeys

\[
\omega_{LO}'^2=\omega_{TO}^2+\frac{S}{(1+\delta)\varepsilon}
=\omega_{LO}^2-\frac{S}{\varepsilon}\left(1-\frac{1}{1+\delta}\right)
=\omega_{LO}^2-\frac{S}{\varepsilon}\,\frac{\delta}{1+\delta}.
\]

Since \(S/\varepsilon=\omega_{LO}^2-\omega_{TO}^2=f\omega_{LO}^2\),

\[
\frac{\omega_{LO}'}{\omega_{LO}}=\sqrt{1-\frac{f\delta}{1+\delta}},\qquad
f=1-\frac{\omega_{TO}^2}{\omega_{LO}^2}.
\]

To expand this, put \(x=\delta/(1+\delta)=\delta-\delta^2+\dots\) into \(\sqrt{1-fx}=1-fx/2-f^2x^2/8+\dots\). Collecting powers of \(\delta\),

\[
\frac{\omega_{LO}'}{\omega_{LO}}=1-\frac{f\delta}{2}+\left(\frac f2-\frac{f^2}{8}\right)\delta^2+\dots
\]

The linear term is the envelope estimate. The quadratic term is positive for \(0<f<1\), so the linear estimate is somewhat too large in magnitude.

Two limits frame the result. For \(f\to0\), a weakly polar crystal, the LO error vanishes. For \(f\to1\), where the polar term supplies nearly all the stiffness, the ratio tends to \(1/\sqrt{1+\delta}\). For \(\delta=0.10\) this is a fall of 4.65 %, a bound for any crystal covered by the formula with \(\omega_{TO}^2>0\).

## Numbers for the two crystals

The inputs are rough typical values, not results of a first-principles calculation. For GaAs they are a lattice constant of 5.7 Å, \(Z^*=2.1\), \(\varepsilon=11\) and \(\omega_{TO}=270\) cm⁻¹. For MgO they are 4.2 Å, \(2.0\), \(3.0\) and 400 cm⁻¹. The primitive cell is a quarter of the cubic cell, so \(\Omega=312.4\) and \(125.0\) bohr³. The reduced masses are 65812 and 17587 electron masses. One hartree corresponds to \(2.195\times10^5\) cm⁻¹.

For GaAs,

\[
\frac S\varepsilon=\frac{4\pi(2.1)^2}{312.4\times65812\times11}\,(2.195\times10^5\ \mathrm{cm^{-1}})^2\approx11802\ \mathrm{cm^{-2}},
\]

\[
\omega_{LO}=\sqrt{270^2+11802}=291.04\ \mathrm{cm^{-1}},\qquad
\omega_{LO}'=\sqrt{270^2+11802/1.1}=289.19\ \mathrm{cm^{-1}}.
\]

For MgO the polar term is 367157 cm⁻², and

\[
\omega_{LO}=\sqrt{400^2+367157}=726.06\ \mathrm{cm^{-1}},\qquad
\omega_{LO}'=\sqrt{400^2+367157/1.1}=702.69\ \mathrm{cm^{-1}}.
\]

The errors are \(-1.85\) cm⁻¹ (\(-0.23\) meV) and \(-23.4\) cm⁻¹ (\(-2.9\) meV). The decimals serve to resolve the differences; they do not make the frequencies that accurate. If \(Z^*\) and \(\varepsilon\) vary by 5 % and \(\omega_{TO}\) by 2 %, the error lies between \(-2.2\) and \(-1.6\) cm⁻¹ in GaAs, and between \(-26\) and \(-21\) cm⁻¹ in MgO.

The contrast between the materials can be traced to its factors. The polar term of MgO is larger by

\[
\underbrace{3.67}_{\varepsilon}\times\underbrace{2.50}_{\Omega}\times\underbrace{3.74}_{\mu}\times\underbrace{0.91}_{Z^{*2}}\approx31 .
\]

Weak electronic screening, a small cell and light ions make this term large; the Born charges are nearly equal. The share \(f\) grows much less, because the polar term is also part of the \(\omega_{LO}^2\) by which it is divided, and \(f\) cannot exceed 1. It is five times larger, not 31 times. The LO frequency of MgO is 2.5 times larger than that of GaAs. Multiplied by the fivefold ratio of \(f\), this gives the factor of about twelve between the errors.

The masses act only through the frequency scale. At a fixed force constant \(K\) they divide both terms of \(\omega_{LO}^2\) alike and cancel from \(f\). If MgO had the reduced mass of GaAs and kept its own \(K\), its \(f\) would stay at 0.70, while its frequencies and the error would shrink by \(\sqrt{3.74}=1.93\). The error would then be \(-12.1\) cm⁻¹, still 6.5 times that of GaAs.

## Comparison of the estimates

| Change of \(\omega_{LO}\) (cm⁻¹) | GaAs | MgO |
|---|---:|---:|
| First order | −2.03 | −25.28 |
| Second order | −1.83 | −23.20 |
| Full formula | −1.85 | −23.36 |

The envelope estimate is about 10 % too large in magnitude for GaAs and 8 % for MgO.

The splitting behaves differently from the frequency. Factoring the difference of squares,

\[
\omega_{LO}-\omega_{TO}=\frac{S/\varepsilon}{\omega_{LO}+\omega_{TO}} .
\]

The numerator falls by \(1-1/1.1=9.1\,\%\) in both crystals. The denominator falls too, by 0.3 % in GaAs and 2.1 % in MgO, and returns part of the loss. The splitting thus shrinks by 8.8 % in GaAs and 7.2 % in MgO. A small LO frequency error in GaAs does not mean an accurate splitting.

A microscopic model tests the boundary condition and the formula together. In a slab of point dipoles, direct summation gives local fields of \(+\tfrac13\) and \(-\tfrac23\) of \(4\pi P\) for in-plane and normal polarization, in both lattices. The two differ by the depolarizing field \(4\pi P\). A crystal of charged, polarizable ions coupled by springs and these fields was tuned to each example's \(\varepsilon\), \(Z^*\) and \(\omega_{TO}\), then retuned to \(1.1\varepsilon\) with the other two unchanged. Diagonalization gave LO frequencies of 291.04 and 289.19 cm⁻¹ for GaAs, and 726.06 and 702.69 cm⁻¹ for MgO, as the formula does.

## What holding the other quantities fixed leaves out

A change of density functional generally alters \(Z^*\) and \(\omega_{TO}\) as well. Because \(S\propto Z^{*2}\), a Born charge too large by \(\sqrt{1.1}-1=4.9\,\%\) would cancel the error completely.

The ion model shows how linked changes of \(Z^*\) and \(\omega_{TO}\) can offset much of the error. Let the ions carry rigid charges \(\pm Q\), a total polarizability \(\alpha\) per cell and a spring constant \(k\). The field at each ion is \(F=E+4\pi P/3\), and \(P=(Qu+\alpha F)/\Omega\). Eliminating \(F\), with \(y=4\pi\alpha/(3\Omega)\),

\[
P=\frac{Qu+\alpha E}{\Omega(1-y)} .
\]

At \(u=0\) this gives \(\varepsilon=1+3y/(1-y)\), so \(1/(1-y)=(\varepsilon+2)/3\). At \(E=0\) it gives \(Z^*=\Omega P/u=Q(\varepsilon+2)/3\). The TO force is \(-ku+QF\) with \(F=4\pi Z^*u/(3\Omega)\), hence

\[
\mu\omega_{TO}^2=k-\frac{4\pi Q^2(\varepsilon+2)}{9\Omega}.
\]

Adding the polar term \(4\pi Z^{*2}/(\Omega\varepsilon)=4\pi Q^2(\varepsilon+2)^2/(9\Omega\varepsilon)\) leads to

\[
\mu\omega_{LO}^2=k+\frac{4\pi Q^2(\varepsilon+2)}{9\Omega}\left(\frac{\varepsilon+2}{\varepsilon}-1\right)
=k+\frac{8\pi Q^2}{9\Omega}\left(1+\frac2\varepsilon\right).
\]

If only \(\alpha\) is raised, at fixed \(Q\) and \(k\), until \(\varepsilon\) is ten percent larger, \(\omega_{LO}\) still falls, but only through the term \(2/\varepsilon\), which is 0.18 in GaAs and 0.67 in MgO before the change. The shift is \(-0.04\) cm⁻¹ in the GaAs model and \(-3.7\) cm⁻¹ in the MgO model. Meanwhile \(Z^*\) rises to 2.28 and 2.12, and \(\omega_{TO}\) falls to 268 and 383 cm⁻¹. The larger \(Z^*\) more than cancels the effect of \(\varepsilon\) on the polar term, which therefore grows; \(\omega_{LO}\) falls because \(\omega_{TO}^2\) drops by more than the polar term gains. Point dipoles are a crude picture of a covalent semiconductor, so these numbers do not predict the behaviour of a semilocal functional. They show how strongly the answer depends on what is held fixed.

## The real materials

The model LO frequencies lie close to those of the real crystals, roughly 290 cm⁻¹ for GaAs and 720 cm⁻¹ for MgO. The ten percent is a stipulated error; the actual overestimate depends on the functional, the lattice constant and the material. Other errors compete with it. Lowering \(\omega_{TO}\) by 3 %, a round figure standing for functional error or thermal softening, shifts \(\omega_{LO}\) by \(-7.5\) cm⁻¹ in GaAs and \(-6.5\) cm⁻¹ in MgO. Raising \(Z^*\) by 3 % gives \(+1.2\) and \(+15\) cm⁻¹. A lattice constant 1 % too large, at fixed \(\omega_{TO}\), gives \(-0.6\) and \(-7.5\) cm⁻¹. In a real crystal the expansion also softens \(\omega_{TO}\), by about \(3\gamma\) percent for a mode Grüneisen parameter \(\gamma\); with \(\gamma\) near 1.5 this adds roughly \(-10\) cm⁻¹ in both crystals. For equal relative changes, the TO frequency is by far the more sensitive input in GaAs. In MgO the two are comparable: lowering the polar term by 3 % gives \(-7.6\) cm⁻¹, against \(-6.5\) cm⁻¹ for \(\omega_{TO}\), and an error in \(Z^*\) counts twice because it enters squared.

Doped GaAs also breaks the assumption of no free charge. For electrons of density \(n\) and band mass \(m^*\), with \(\omega_p^2=4\pi n/(m^*\varepsilon)\) and damping neglected, the longitudinal modes satisfy

\[
\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2}-\frac{\omega_p^2}{\omega^2}=0 .
\]

At \(n=10^{17}\) cm⁻³ and \(m^*=0.07\), \(\omega_p=108\) cm⁻¹, and the upper mode lies 3.1 cm⁻¹ above \(\omega_{LO}\). This exceeds the dielectric error in magnitude. For a bulk mode of long wavelength, the carriers raise the measured line, while the overestimated \(\varepsilon\) lowers the calculated one, so in a comparison the two discrepancies add, to about 5 cm⁻¹. The equation neglects the thermal motion of the electrons. At room temperature and a wavevector of 0.1 nm⁻¹, of the order reached in Raman backscattering with visible light, the wavevector times the thermal speed \(\sqrt{k_BT/m^*}\) corresponds to about 135 cm⁻¹, nearly half the mode frequency. Dispersion and Landau damping of the electron response then matter. A random-phase estimate for nondegenerate electrons in a parabolic band, with mobilities of 2000 cm²/Vs or more, puts the line 3 to 6 cm⁻¹ above \(\omega_{LO}\) at 0.08 to 0.1 nm⁻¹ and broadens it to about 10 cm⁻¹. The sign of the simple shift survives, but its size is no longer reliable. A surface layer depleted of carriers can also show an unshifted LO line. A comparison with a measured LO line at the level of 2 cm⁻¹ therefore needs a sample of low carrier density, or a correction for the carriers. It also needs an accurate \(\omega_{TO}\) at the temperature of the measurement: an error of 0.8 % in \(\omega_{TO}\) alone shifts the GaAs LO line by 2 cm⁻¹.

## Values computed for the example and the checks

```
Slab dipole fields in units of 4 pi P (in-plane, normal)
  same sublattice: 0.333333, -0.666667
  rocksalt: 0.333333, -0.666667
  zincblende: 0.333333, -0.666667
  largest shift, 7 to 13 layers and doubled range: 3.7e-07
Overestimate of eps_inf: 10 %
Limit of LO error for f -> 1: -4.65 %
Born-charge excess that cancels it: 4.88 %
GaAs, rough inputs: a = 5.7 angstrom, Z* = 2.1 e, eps_inf = 11.0
  TO = 270 cm^-1, gap = 1.4 eV, masses = (69.7, 74.9) u
  cell volume = 312.4 bohr^3, mu = 65812 m_e
  LO^2 - TO^2 = 11802 cm^-2, f = 0.1393
  LO reference = 291.04, with raised eps = 289.19 cm^-1
  LO error = -1.85 cm^-1 = -0.229 meV = -0.64 %
  first order = -2.03, second order = -1.83 cm^-1
  splitting = 21.04 -> 19.19 cm^-1 (-8.8 %)
  ion-crystal LO = 291.04 -> 289.19 cm^-1
  error range (Z*, eps 5 %, TO 2 %): -2.16 to -1.58 cm^-1
  LO shift, Z* up 3 %: +1.23 cm^-1
  LO shift, TO down 3 %: -7.50 cm^-1
  LO shift, a up 1 %, TO fixed: -0.60 cm^-1
  LO shift, eps at LO frequency: -0.0122 cm^-1
  polarizability alone raised: Z* = 2.278 e, TO = 268.43 cm^-1
    LO shift then = -0.04 cm^-1
  n-type, 1e+17 cm^-3, band mass 0.07 m_e: plasma = 107.9 cm^-1
    upper coupled mode minus LO = +3.14 cm^-1
MgO, rough inputs: a = 4.2 angstrom, Z* = 2.0 e, eps_inf = 3.0
  TO = 400 cm^-1, gap = 7.8 eV, masses = (24.3, 16.0) u
  cell volume = 125.0 bohr^3, mu = 17587 m_e
  LO^2 - TO^2 = 367157 cm^-2, f = 0.6965
  LO reference = 726.06, with raised eps = 702.69 cm^-1
  LO error = -23.36 cm^-1 = -2.896 meV = -3.22 %
  first order = -25.28, second order = -23.20 cm^-1
  splitting = 326.06 -> 302.69 cm^-1 (-7.2 %)
  ion-crystal LO = 726.06 -> 702.69 cm^-1
  error range (Z*, eps 5 %, TO 2 %): -25.88 to -20.98 cm^-1
  LO shift, Z* up 3 %: +15.24 cm^-1
  LO shift, TO down 3 %: -6.54 cm^-1
  LO shift, a up 1 %, TO fixed: -7.47 cm^-1
  LO shift, eps at LO frequency: -0.0225 cm^-1
  polarizability alone raised: Z* = 2.120 e, TO = 383.12 cm^-1
    LO shift then = -3.69 cm^-1
```
